# Why Freezing Hafnium 5p Electrons Distorts Short-Bond Energetics: a program that tests the result

```python
"""Result under test: freezing Hf 5p removes a second-order response energy.
That energy depends on environment and therefore distorts short bonds.
E_frozen - E_relaxed ~= f_c sum_a |F_ca|^2 / (eps_a - eps_c), where c is a
frozen orbital with f_c electrons, a an empty orbital, F the effective
one-electron Hamiltonian, and eps its diagonal energies.
Atom: all-electron spherical LDA with scalar ZORA kinetic energy.
Molecule: Hartree-Fock HfO2, with a 60-electron effective core on Hf.
Internal units are Hartree atomic units; R is the Hf-O distance.
"""
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh, null_space, lstsq, block_diag
from scipy.optimize import brentq
from scipy.constants import physical_constants, fine_structure
from pyscf import gto, scf
from pyscf.scf import hf
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
LIGHT = 1 / fine_structure


def self_consistent(functional, spaces, fillings, fixed, focks, tol=1e-6):
    """Minimize with fixed densities; each space has orthonormal columns."""
    fillings = [np.array(f, dtype=float) for f in fillings]
    history = []
    for _ in range(200):
        small, orbitals, levels = [], [], []
        for space, filling, fock in zip(spaces, fillings, focks):
            level, vector = eigh(space.T @ fock @ space)
            occupied = vector[:, :len(filling)]
            small.append((occupied * filling) @ occupied.T)
            orbitals.append(space @ vector)
            levels.append(level)
        densities = [d0 + x @ d @ x.T
                     for d0, x, d in zip(fixed, spaces, small)]
        energy, raw = functional(densities)
        pieces = []
        for x, d, f in zip(spaces, small, raw):
            reduced = x.T @ f @ x
            pieces.append((reduced @ d - d @ reduced).ravel())
        residual = np.concatenate(pieces)
        if np.max(np.abs(residual)) < tol:
            return SimpleNamespace(energy=energy, densities=densities,
                                   focks=raw, orbitals=orbitals,
                                   levels=levels)
        history = (history + [(raw, residual)])[-8:]
        errors = np.array([item[1] for item in history])
        scale = 1 / np.linalg.norm(errors, axis=1)
        unit = errors * scale[:, None]
        weights = scale * lstsq(unit @ unit.T, scale, cond=1e-13)[0]
        weights /= weights.sum()
        focks = [sum(w * item[0][b] for w, item in zip(weights, history))
                 for b in range(len(spaces))]
    raise AssertionError("self-consistency was not reached")


# ---------------- All-electron radial atom ----------------
Z = 72
x_grid = np.linspace(np.log(1e-6), np.log(60.0), 1600)
r = np.exp(x_grid)
step = x_grid[1] - x_grid[0]
weight = r * step
tf_x = r * Z ** (1 / 3) / 0.8853
screened_charge = Z / (1 + 0.53625 * tf_x) ** 2
zora = LIGHT**2 / (2 * LIGHT**2 + screened_charge / r)


def radial_basis(l, smallest, count):
    exponent = smallest * 2.1 ** np.arange(count)[:, None]
    u = r ** (l + 1) * np.exp(-exponent * r**2)
    u /= np.sqrt(np.sum(weight * u**2, axis=1))[:, None]
    slope = u * (l / r - 2 * exponent * r)
    values, vectors = eigh((u * weight) @ u.T)
    transform = vectors / np.sqrt(values)
    u, slope = transform.T @ u, transform.T @ slope
    kinetic = (slope * weight * zora) @ slope.T
    kinetic += l * (l + 1) * (u * weight * zora / r**2) @ u.T
    return u, kinetic


radial = [radial_basis(0, 0.015, 26), radial_basis(1, 0.02, 22),
          radial_basis(2, 0.03, 17), radial_basis(3, 0.08, 13)]


def lda_functional(densities):
    n = sum(np.sum(u * (d @ u), axis=0)
            for (u, _), d in zip(radial, densities))
    n = np.maximum(n, 0)
    inside = np.cumsum(weight * n)
    outer = weight * n / r
    outside = outer.sum() - np.cumsum(outer)
    # The last term corrects the quadrature at the Coulomb-kernel kink.
    hartree = inside / r + outside - step**2 * n / 12
    exc, vxc = libxc.eval_xc("lda,vwn", n / (4 * np.pi * r**2))[:2]
    potential = -Z / r + hartree + vxc[0]
    energy = sum(np.sum(d * t) for (_, t), d in zip(radial, densities))
    energy += np.sum(weight * n * (-Z / r + hartree / 2 + exc))
    focks = [t + (u * weight * potential) @ u.T for u, t in radial]
    return energy, focks


neutral = [[2] * 6, [6] * 4, [10, 10, 2], [14]]
initial = [t - (u * weight * np.maximum(screened_charge, 1) / r) @ u.T
           for u, t in radial]
reference = self_consistent(lda_functional,
                            [np.eye(len(u)) for u, _ in radial], neutral,
                            [np.zeros_like(t) for _, t in radial], initial)


def radial_atom(configuration, frozen):
    spaces, fillings, fixed = [], [], []
    for l, count in enumerate(frozen):
        core = reference.orbitals[l][:, :count]
        spaces.append(null_space(core.T) if count
                      else np.eye(core.shape[0]))
        occupation = np.array(neutral[l][:count], dtype=float)
        fixed.append((core * occupation) @ core.T)
        fillings.append(configuration[l][count:])
    return self_consistent(lda_functional, spaces, fillings, fixed,
                           reference.focks)


cores = {"AE": (0, 0, 0, 0), "60": (4, 3, 2, 1),
         "60+5s": (5, 3, 2, 1), "60+5p": (4, 4, 2, 1),
         "68": (5, 4, 2, 1)}
configurations = {
    "5d3 6s1": [[2] * 5 + [1], [6] * 4, [10, 10, 3], [14]],
    "Hf2+ 5d2": [[2] * 5, [6] * 4, [10, 10, 2], [14]],
    "Hf4+": [[2] * 5, [6] * 4, [10, 10], [14]]}
print("ATOM: scalar-ZORA LDA; core reference Hf 5d2 6s2")
print(f"Neutral total energy: {reference.energy:.4f} hartree")
for name, configuration in configurations.items():
    runs = {key: radial_atom(configuration, core)
            for key, core in cores.items()}
    energies = {key: run.energy for key, run in runs.items()}
    for lower, upper in [("AE", "60"), ("60", "60+5s"),
                         ("60", "60+5p"), ("60+5s", "68"),
                         ("60+5p", "68")]:
        assert energies[lower] <= energies[upper] + 1e-7
    excitation = (energies["AE"] - reference.energy) * EV
    print(f"{name}: AE energy above neutral = {excitation:.4f} eV")
    text = ", ".join(f"{key}={(energies[key]-energies['AE'])*EV:.4f}"
                     for key in list(cores)[1:])
    print(f"  frozen-core errors (eV): {text}")

# The final configuration is the tetravalent ion.
extra_5p = energies["60+5p"] - energies["60"]
extra_5s = energies["60+5s"] - energies["60"]
assert extra_5p > extra_5s
frozen_run = runs["60+5p"]
orbital_5p = reference.orbitals[1][:, 3]
fock_p = frozen_run.focks[1]
coupling = frozen_run.orbitals[1].T @ fock_p @ orbital_5p
gap = frozen_run.levels[1] - orbital_5p @ fock_p @ orbital_5p
assert gap.min() > 0
second_order = 6 * np.sum(coupling**2 / gap)
# Omitted electron interaction permits an order-one change in stiffness.
assert 0.4 < extra_5p / second_order < 1.3


def mean_radius(orbital):
    return np.sum(weight * r * (orbital @ radial[1][0]) ** 2)


radius_neutral = mean_radius(orbital_5p)
radius_ion = mean_radius(runs["AE"].orbitals[1][:, 3])
assert radius_ion < radius_neutral
print(f"Mean 5p radius, neutral: {radius_neutral:.5f} bohr")
print(f"Mean 5p radius, Hf4+: {radius_ion:.5f} bohr")
print(f"Hf4+ extra error from freezing 5p: {extra_5p*EV:.4f} eV")
print(f"Uncoupled second-order estimate: {second_order*EV:.4f} eV")

small_errors = []
for removed in (0.1, 0.2):
    changed = [[2] * 6, [6] * 4, [10, 10, 2 - removed], [14]]
    free = radial_atom(changed, cores["60"])
    stuck = radial_atom(changed, cores["60+5p"])
    small_errors.append(stuck.energy - free.energy)
    if removed == 0.1:
        difference = (reference.energy - free.energy) / removed
        eigenvalue = (reference.levels[2][2] + free.levels[2][0]) / 2
        assert abs(difference - eigenvalue) < 2e-3
quadratic_ratio = small_errors[1] / small_errors[0]
assert 3.3 < quadratic_ratio < 4.7
print(f"Error for 0.1 removed 5d electron: "
      f"{small_errors[0]*EV*1000:.4f} meV")
print(f"Error ratio, 0.2 to 0.1 removed: {quadratic_ratio:.4f}")


# ---------------- Ion and molecular tests ----------------
def make_molecule(atoms):
    return gto.M(atom=atoms, unit="Bohr", verbose=0,
                 basis={a[0]: "def2-tzvp" if a[0] == "Hf" else "def2-svp"
                        for a in atoms},
                 ecp={"Hf": "def2-tzvp"} if atoms[0][0] == "Hf" else {})


def hf_functional(hcore, integrals, nuclear=0.0):
    def functional(densities):
        density = np.ascontiguousarray(sum(densities))
        coulomb, exchange = hf.dot_eri_dm(integrals, density, hermi=1)
        field = coulomb - exchange / 2
        energy = np.sum(density * (hcore + field / 2)) + nuclear
        return energy, [hcore + field] * len(densities)
    return functional


def angular_spaces(mol, count):
    angular = np.concatenate([
        np.full((2 * mol.bas_angular(i) + 1) * mol.bas_nctr(i),
                mol.bas_angular(i)) for i in range(mol.nbas)])
    overlap = mol.intor("int1e_ovlp")
    spaces = []
    for l in range(count):
        index = np.where(angular == l)[0]
        value, vector = eigh(overlap[np.ix_(index, index)])
        space = np.zeros((len(angular), len(index)))
        space[index] = vector / np.sqrt(value)
        spaces.append(space)
    return spaces


def free_space(overlap, frozen=None):
    value, vector = eigh(overlap)
    inverse_root = (vector / np.sqrt(value)) @ vector.T
    if frozen is None:
        return inverse_root
    root = (vector * np.sqrt(value)) @ vector.T
    return inverse_root @ null_space((root @ frozen).T)


def closed_shell(functional, overlap, pairs, focks, frozen=None):
    fixed = np.zeros_like(overlap)
    if frozen is not None:
        fixed = 2 * frozen @ frozen.T
        pairs -= frozen.shape[1]
    return self_consistent(functional, [free_space(overlap, frozen)],
                           [[2] * pairs], [fixed], focks)


hf_mol = make_molecule([("Hf", (0, 0, 0))])
assert hf_mol.atom_charge(0) == 12
h_hf, s_hf = hf.get_hcore(hf_mol), hf_mol.intor("int1e_ovlp")
eri_hf = hf_mol.intor("int2e", aosym="s8")
ion_function = hf_functional(h_hf, eri_hf)
ion = self_consistent(ion_function, angular_spaces(hf_mol, 2),
                      [[2], [2] * 3], [np.zeros_like(s_hf)] * 2,
                      [h_hf] * 2)
ion_density = sum(ion.densities)
neutral_hf = self_consistent(
    ion_function, angular_spaces(hf_mol, 3),
    [[2, 2], [2] * 3, [0.4] * 5], [np.zeros_like(s_hf)] * 3,
    [ion.focks[0]] * 3)
p_ion = ion.orbitals[1][:, :3]
p_neutral = neutral_hf.orbitals[1][:, :3]

o_mol = make_molecule([("O", (0, 0, 0))])
h_o, s_o = hf.get_hcore(o_mol), o_mol.intor("int1e_ovlp")
oxygen = self_consistent(
    hf_functional(h_o, o_mol.intor("int2e", aosym="s8")),
    angular_spaces(o_mol, 2), [[2, 2], [4 / 3] * 3],
    [np.zeros_like(s_o)] * 2, [h_o] * 2)
o_valence = np.hstack([oxygen.orbitals[0][:, 1:2],
                       oxygen.orbitals[1][:, :3]])


def perturbed_ion(extra, frozen=None):
    function = hf_functional(h_hf + extra, eri_hf)
    start = function([ion_density])[1]
    return closed_shell(function, s_hf, 4, start, frozen).energy


def inverse_distance(point):
    with hf_mol.with_rinv_origin(point):
        return hf_mol.intor("int1e_rinv")


field = 0.01
dipole = hf_mol.intor("int1e_r", comp=3)[2]
alpha = 2 * (ion.energy - perturbed_ion(field * dipole)) / field**2
alpha_frozen = 2 * (ion.energy
                    - perturbed_ion(field * dipole, p_ion)) / field**2
assert 0 <= alpha_frozen < 0.5 * alpha
far = 16.0
far_potential = 2 * inverse_distance((0, 0, far))
far_response = (ion.energy + np.sum(ion_density * far_potential)
                - perturbed_ion(far_potential))
far_formula = alpha * 2**2 / (2 * far**4)
# Higher multipoles are small but nonzero at this finite distance.
assert abs(far_response / far_formula - 1) < 0.05
print("ION AND MOLECULE: Hartree-Fock, 60-electron Hf effective core")
print(f"Hf4+ polarizability, all 8 electrons free: {alpha:.4f} bohr^3")
print(f"Hf4+ polarizability, 5p frozen: {alpha_frozen:.4f} bohr^3")
print(f"Charge -2e at {far:.1f} bohr, computed response: "
      f"{far_response*EV*1000:.4f} meV")
print(f"Same response from polarizability: {far_formula*EV*1000:.4f} meV")

distances = np.linspace(1.60, 2.10, 6)
angle = np.deg2rad(107.0)
rows = []
print(f"HfO2 fixed bond angle: {np.rad2deg(angle):.1f} degrees")
print("Columns: R/A; error neutral-5p/eV; error ion-5p/eV;")
print("  two-charge 5p response/eV; norm of 5p overlap with one O 2s,2p")
for distance in distances:
    bond = distance / ANGSTROM
    points = [(sign * bond * np.sin(angle / 2), 0,
               bond * np.cos(angle / 2)) for sign in (-1, 1)]
    molecule = make_molecule([("Hf", (0, 0, 0)), ("O", points[0]),
                              ("O", points[1])])
    overlap = molecule.intor("int1e_ovlp")
    function = hf_functional(hf.get_hcore(molecule),
                             molecule.intor("int2e", aosym="s8"),
                             molecule.energy_nuc())
    guess = block_diag(sum(neutral_hf.densities),
                       sum(oxygen.densities), sum(oxygen.densities))
    relaxed = closed_shell(function, overlap, 14, function([guess])[1])
    if distance == distances[2]:
        checker = scf.RHF(molecule)
        checker.verbose = 0
        check_energy = checker.kernel(dm0=relaxed.densities[0])
        assert checker.converged
        assert abs(check_energy - relaxed.energy) < 1e-6
    frozen_energies = []
    for orbitals in (p_neutral, p_ion):
        embedded = np.zeros((len(overlap), 3))
        embedded[:len(s_hf)] = orbitals
        frozen_energies.append(closed_shell(
            function, overlap, 14, relaxed.focks, embedded).energy)
    charges = 2 * sum(inverse_distance(point) for point in points)
    charge_response = (perturbed_ion(charges, p_ion)
                       - perturbed_ion(charges))
    cross = overlap[:len(s_hf), len(s_hf):len(s_hf) + len(s_o)]
    orbital_overlap = np.linalg.norm(p_ion.T @ cross @ o_valence)
    error_neutral, error_ion = np.array(frozen_energies) - relaxed.energy
    assert min(error_neutral, error_ion, charge_response) > -1e-7
    rows.append([relaxed.energy, *frozen_energies, charge_response,
                 orbital_overlap])
    print(f"{distance:.2f}; {error_neutral*EV:.4f}; {error_ion*EV:.4f}; "
          f"{charge_response*EV:.4f}; {orbital_overlap:.5f}")

rows = np.array(rows)
errors = rows[:, 1:3] - rows[:, :1]
assert np.all(errors[0] > errors[-1])
assert rows[0, 3] > rows[-1, 3] and rows[0, 4] > rows[-1, 4]
curves = [np.polynomial.Polynomial.fit(
    distances, (rows[:, i] - rows[:, 0].min()) * EV, 5) for i in range(3)]
minima = [brentq(curve.deriv(), distances[0], distances[-1])
          for curve in curves]
assert all(curve.deriv(2)(place) > 0
           for curve, place in zip(curves, minima))
print(f"Relaxed equilibrium bond: {minima[0]:.5f} A")
for label, i in (("neutral", 1), ("ion", 2)):
    shift = minima[i] - minima[0]
    error_slope = (curves[i].deriv()(minima[0])
                   - curves[0].deriv()(minima[0]))
    curvature = curves[i].deriv(2)(minima[0])
    predicted = -error_slope / curvature
    assert shift > 0
    # The prediction neglects anharmonicity over the finite bond shift.
    assert abs(predicted / shift - 1) < 0.30
    compression_error = (errors[0, i - 1] - errors[-1, i - 1]) * EV
    print(f"5p from {label}: bond={minima[i]:.5f} A, "
          f"shift={shift:.5f} A, predicted={predicted:.5f} A")
    print(f"  error slope={error_slope:.4f} eV/A, "
          f"curvature={curvature:.4f} eV/A^2")
    print(f"  compression-energy error, 2.10 to 1.60 A: "
          f"{compression_error:.4f} eV")
print("OK")
```

Running it gives:

```
ATOM: scalar-ZORA LDA; core reference Hf 5d2 6s2
Neutral total energy: -15516.7379 hartree
5d3 6s1: AE energy above neutral = 2.5919 eV
  frozen-core errors (eV): 60=0.0031, 60+5s=0.0039, 60+5p=0.0161, 68=0.0175
Hf2+ 5d2: AE energy above neutral = 22.7005 eV
  frozen-core errors (eV): 60=0.0056, 60+5s=0.0060, 60+5p=0.0225, 68=0.0231
Hf4+: AE energy above neutral = 77.9352 eV
  frozen-core errors (eV): 60=0.2712, 60+5s=0.3389, 60+5p=1.2484, 68=1.3725
Mean 5p radius, neutral: 1.34308 bohr
Mean 5p radius, Hf4+: 1.30428 bohr
Hf4+ extra error from freezing 5p: 0.9772 eV
Uncoupled second-order estimate: 1.1773 eV
Error for 0.1 removed 5d electron: 0.1966 meV
Error ratio, 0.2 to 0.1 removed: 4.4593
ION AND MOLECULE: Hartree-Fock, 60-electron Hf effective core
Hf4+ polarizability, all 8 electrons free: 2.8516 bohr^3
Hf4+ polarizability, 5p frozen: 0.0009 bohr^3
Charge -2e at 16.0 bohr, computed response: 2.3811 meV
Same response from polarizability: 2.3680 meV
HfO2 fixed bond angle: 107.0 degrees
Columns: R/A; error neutral-5p/eV; error ion-5p/eV;
  two-charge 5p response/eV; norm of 5p overlap with one O 2s,2p
1.60; 1.2843; 2.1317; 3.0200; 0.34124
1.70; 0.9683; 1.6997; 2.3438; 0.29097
1.80; 0.7753; 1.4086; 1.8440; 0.24603
1.90; 0.6518; 1.2017; 1.4696; 0.20626
2.00; 0.5666; 1.0460; 1.1852; 0.17139
2.10; 0.5011; 0.9222; 0.9663; 0.14109
Relaxed equilibrium bond: 1.76566 A
5p from neutral: bond=1.78122 A, shift=0.01556 A, predicted=0.01504 A
  error slope=-1.7725 eV/A, curvature=117.8324 eV/A^2
  compression-energy error, 2.10 to 1.60 A: 0.7832 eV
5p from ion: bond=1.78973 A, shift=0.02408 A, predicted=0.02285 A
  error slope=-2.7275 eV/A, curvature=119.3691 eV/A^2
  compression-energy error, 2.10 to 1.60 A: 1.2094 eV
OK
```
